# Momentum transfer in resonant charge exchange

When an ion passes an atom of its own element and the nuclei are not deflected, the momentum-transfer cross section is twice the charge-exchange cross section:

$$\sigma_m=2\sigma_{cx}. \tag{1}$$

For Hg⁺ drifting in mercury vapour, Eq. (1) follows both from momentum bookkeeping on classical paths (route 1) and from a quantum partial-wave sum (route 2).

## Conventions

The reaction is Hg⁺ + Hg → Hg + Hg⁺. Ion and atom are both given the mass $M$, so the mass and momentum of the transferred electron are dropped. Collisions are binary and non-relativistic. *Resonant* means that the outgoing ion and atom are in the same internal states as the incoming ion and atom. The relative speed $v$ is therefore the same before and after the collision. The reduced mass, collision energy and wave number are

$$\mu=\frac M2,\qquad E=\frac12\mu v^2,\qquad k=\frac{\mu v}{\hbar}.$$

The angle $\theta$ is measured in the centre-of-mass frame, from the direction of the incoming ion to the direction of the outgoing ion, **whichever nucleus then carries the charge**. With $d\sigma/d\Omega$ the differential cross section for that angle,

$$\sigma_m=\int(1-\cos\theta)\,\frac{d\sigma}{d\Omega}\,d\Omega. \tag{2}$$

In this frame the ion arrives with momentum $\mu v$ and leaves with a component $\mu v\cos\theta$ along its original direction. The transverse components average to zero by axial symmetry. An ion crossing atoms at rest, of number density $n$, meets a flux $nv$ of them, so the mean drag force on it is

$$F=n\mu v^2\sigma_m. \tag{3}$$

## Route 1: momentum bookkeeping on classical paths

### Step 1: describe one passage

Label the nuclei A and B, and let A arrive as the ion. At impact parameter $b$ the nuclei follow classical paths and are each turned through an angle $\chi(b)$ in the centre-of-mass frame. The paths are taken to be the same whether or not the electron changes sides. The charge leaves on B with probability $W(b)$ and on A with probability $1-W(b)$. A ring of impact parameters has area $2\pi b\,db$, so

$$\sigma_{cx}=2\pi\int_0^\infty W\,b\,db. \tag{4}$$

### Step 2: find the momentum lost by the ion

The total momentum in the centre-of-mass frame is zero, so the nuclei leave back to back. Along the original direction of A, their final momenta are $+\mu v\cos\chi$ for A and $-\mu v\cos\chi$ for B. There are two outcomes.

- **No exchange.** The outgoing ion is A. Then $\cos\theta=\cos\chi$, and the ion has lost $\mu v(1-\cos\chi)$.
- **Exchange.** The outgoing ion is B. Then $\cos\theta=-\cos\chi$, and the ion has lost $\mu v(1+\cos\chi)$.

For $\chi=0$ the second outcome has $\theta=\pi$. An exchange on a straight path thus counts in Eq. (2) as backward scattering, although neither nucleus has changed its velocity.

### Step 3: add up the passages

Weight each loss by its probability, divide by $\mu v$ and integrate over the rings:

$$\sigma_m=2\pi\int_0^\infty\big[(1-W)(1-\cos\chi)+W(1+\cos\chi)\big]\,b\,db. \tag{5}$$

The bracket equals $2W+(1-2W)(1-\cos\chi)$. By Eq. (4) its first term integrates to $2\sigma_{cx}$, which leaves

$$\sigma_m=2\sigma_{cx}+R_1,\qquad R_1=2\pi\int_0^\infty(1-2W)(1-\cos\chi)\,b\,db. \tag{6}$$

### Step 4: remove the deflection

On straight paths $\chi=0$, so $R_1=0$ and Eq. (1) holds for any function $W(b)$ with a finite integral (4).

The rest frame of the atom shows where the factor 2 comes from. An exchange replaces an ion of speed $v$ by an ion at rest, a loss of $Mv=2\mu v$. Exchanges occur at the rate $nv\sigma_{cx}$, so the drag is $2n\mu v^2\sigma_{cx}$. Comparison with Eq. (3) identifies the factor as $M/\mu$.

For curved paths, $0\le W\le1$ gives $|1-2W|\le1$, and hence

$$|R_1|\le\sigma_{\rm defl}\equiv2\pi\int_0^\infty(1-\cos\chi)\,b\,db. \tag{7}$$

The remainder also vanishes if $W=1/2$ wherever $\chi\ne0$. In such a passage the two outcomes are equally likely, and the mean loss is $\mu v$ whatever the deflection.

## Route 2: partial waves and exchange symmetry

### Step 1: set up two scattering channels

Let $\mathbf r$ point from nucleus B to nucleus A. Keep two electronic states, a gerade state $|g\rangle$ and an ungerade state $|u\rangle$, with potentials $V_g(r)$ and $V_u(r)$ that vanish at infinite separation. The states are taken to have no orbital angular momentum about the axis, the electron spin is a spectator, and the nuclear motion does not couple them. At large $r$ the combinations

$$|A\rangle=\frac{|g\rangle+|u\rangle}{\sqrt2},\qquad |B\rangle=\frac{|g\rangle-|u\rangle}{\sqrt2}$$

place the charge on A and on B respectively. Each potential has its own phase shifts, $\eta_l^g$ or $\eta_l^u$, and its own amplitude

$$f_{g,u}(\theta)=\frac1k\sum_{l=0}^\infty(2l+1)\,e^{i\eta_l^{g,u}}\sin\eta_l^{g,u}\,P_l(\cos\theta), \tag{8}$$

where $P_l$ is a Legendre polynomial. In $f_g$ and $f_u$ the argument is the polar angle of $\mathbf r$.

### Step 2: the charge-exchange sum

The cross section $\sigma_{cx}$ is defined by following the nuclei as if they carried labels. An incoming wave $e^{ikz}|A\rangle$ produces an outgoing spherical wave with amplitude

$$\frac{f_g|g\rangle+f_u|u\rangle}{\sqrt2}=f_d|A\rangle+f_x|B\rangle,\qquad f_d=\frac{f_g+f_u}{2},\quad f_x=\frac{f_g-f_u}{2}.$$

Then $\sigma_{cx}=\int|f_x|^2d\Omega$. The Legendre polynomials are orthogonal, with $\int_{-1}^1P_l^2\,dx=2/(2l+1)$, and $|e^{i\alpha}\sin\alpha-e^{i\beta}\sin\beta|^2=\sin^2(\alpha-\beta)$. With $\Delta_l=\eta_l^g-\eta_l^u$ this gives

$$\sigma_{cx}=\frac{\pi}{k^2}\sum_{l=0}^\infty(2l+1)\sin^2\Delta_l. \tag{9}$$

### Step 3: the wave function of the ion

Take the nuclei to be identical and of spin zero. The total state $\Psi=\psi_g(\mathbf r)|g\rangle+\psi_u(\mathbf r)|u\rangle$ must then be unchanged when they are interchanged. The interchange reverses $\mathbf r$ and swaps $|A\rangle$ with $|B\rangle$, so it leaves $|g\rangle$ alone and changes the sign of $|u\rangle$. Consequently $\psi_g$ is made of even partial waves and $\psi_u$ of odd ones. With $\psi=\psi_g+\psi_u$,

$$\Psi=\frac{\psi(\mathbf r)|A\rangle+\psi(-\mathbf r)|B\rangle}{\sqrt2}.$$

In both terms the argument of $\psi$ is the vector from the atom to the ion. So $\psi$ is the wave function of the ion relative to the atom, and its scattering amplitude $f$ gives the $d\sigma/d\Omega=|f|^2$ of Eq. (2). This amplitude has the form (8), with the phase shifts

$$\delta_l=\eta_l^g\quad(l\text{ even}),\qquad\delta_l=\eta_l^u\quad(l\text{ odd}). \tag{10}$$

### Step 4: the momentum-transfer sum

By the recurrence $(2l+1)xP_l=(l+1)P_{l+1}+lP_{l-1}$, the factor $\cos\theta$ in Eq. (2) couples each partial wave to its two neighbours, with

$$\int_{-1}^1xP_lP_{l+1}\,dx=\frac{2(l+1)}{(2l+1)(2l+3)}.$$

The two parts of Eq. (2) are therefore

$$\int|f|^2d\Omega=\frac{4\pi}{k^2}\sum_l(2l+1)\sin^2\delta_l,$$

$$\int\cos\theta\,|f|^2d\Omega=\frac{8\pi}{k^2}\sum_l(l+1)\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1}).$$

For any convergent sum of non-negative terms, writing $2l+1=(l+1)+l$ and shifting the index in the second part gives

$$\sum_{l=0}^\infty(2l+1)c_l=\sum_{l=0}^\infty(l+1)(c_l+c_{l+1}). \tag{11}$$

Apply this to the first part, subtract the second, and use $\sin^2\alpha+\sin^2\beta-2\sin\alpha\sin\beta\cos(\alpha-\beta)=\sin^2(\alpha-\beta)$:

$$\sigma_m=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\sin^2(\delta_l-\delta_{l+1}). \tag{12}$$

By Eq. (10), every term compares a gerade phase with an ungerade phase.

### Step 5: compare the two sums

Equation (11) puts twice Eq. (9) into the same form:

$$2\sigma_{cx}=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\,\frac{\sin^2\Delta_l+\sin^2\Delta_{l+1}}{2}. \tag{13}$$

Define the phase steps $s_l^{g,u}=\eta_l^{g,u}-\eta_{l+1}^{g,u}$ and the sum $S_l=\Delta_l+\Delta_{l+1}$. Substitution shows that

$$2(\delta_l-\delta_{l+1})=s_l^g+s_l^u+(-1)^lS_l,\qquad\Delta_l-\Delta_{l+1}=s_l^g-s_l^u.$$

With $\sin^2\alpha=(1-\cos2\alpha)/2$, the factors multiplying $l+1$ in Eqs. (12) and (13) become, in that order,

$$\tfrac12\big[1-\cos S_l\cos(s_l^g+s_l^u)+(-1)^l\sin S_l\sin(s_l^g+s_l^u)\big],$$

$$\tfrac12\big[1-\cos S_l\cos(s_l^g-s_l^u)\big].$$

Subtracting term by term gives $\sigma_m=2\sigma_{cx}+R_2$, where

$$R_2=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\Big[\cos S_l\sin s_l^g\sin s_l^u+\frac{(-1)^l}{2}\sin S_l\sin(s_l^g+s_l^u)\Big]. \tag{14}$$

### Step 6: let the phases vary slowly

Suppose that the phase shifts vanish for $l>L$ and that no step exceeds $s$ in magnitude. The bracket in Eq. (14) is then at most $s^2+s$ in magnitude, and the weights $l+1$ add up to $(L+1)(L+2)/2$.

Let $\overline W$ be the mean of $\sin^2\Delta_l$ over $0\le l\le L$, weighted by $2l+1$. These weights add up to $(L+1)^2$, so $\sigma_{cx}=\pi(L+1)^2\overline W/k^2$. Hence

$$\left|\frac{\sigma_m}{2\sigma_{cx}}-1\right|\le\frac{L+2}{L+1}\,\frac{s(1+s)}{\overline W}. \tag{15}$$

As $s\to0$ at fixed $\overline W$, the right side goes to zero and Eq. (1) follows. The phase shifts themselves may be large, since the condition is on their change from one $l$ to the next.

## What each route assumes

Both routes use equal masses, binary collisions, no change of internal energy, and an angle $\theta$ that follows the charge. Their other premises differ.

| | Route 1 | Route 2 |
|---|---|---|
| Nuclear motion | Classical, one path for both outcomes | Quantum, in two central potentials |
| Electronic input | Any probability $W(b)$ | Two uncoupled states |
| Nuclei | Labelled | Identical, spin zero |
| Direct and exchange outcomes | Probabilities add | Amplitudes add |
| Convergence | Finite $\sigma_{cx}$ and $\sigma_{\rm defl}$ | Finite sums; a cut-off $L$ in Eq. (15) |
| Sufficient condition for Eq. (1) | $\chi=0$, or $W=1/2$ wherever $\chi\ne0$ | $s\to0$ at fixed $\overline W$ |

**Route 1 needs no model of the electron transfer.** The function $W(b)$ enters both cross sections and drops out of their ratio on straight paths. By Eq. (7), the fractional departure from Eq. (1) is at most $\sigma_{\rm defl}/2\sigma_{cx}$.

**Route 2 needs no paths, but it needs many partial waves.** The phases must fall to zero in steps of at most $s$, so $|\Delta_l|\le2s(L+1)$. Keeping $\overline W$ fixed as $s\to0$ therefore requires $L\to\infty$. In the opposite case, where $\eta_0^g$ is the single non-zero phase shift, Eqs. (9) and (12) give $\sigma_m=4\sigma_{cx}$.

**Route 2 can be freed of identical nuclei.** Since $P_l(-x)=(-1)^lP_l(x)$, Eq. (10) is equivalent to $f(\theta)=f_d(\theta)+f_x(\pi-\theta)$. For distinguishable nuclei with the same masses and potentials, the differential cross section is instead $|f_d(\theta)|^2+|f_x(\pi-\theta)|^2$. This is the average of $|f|^2$ and the same quantity with $g$ and $u$ swapped. The swap reverses $S_l$, so the alternating term of Eq. (14) cancels in the average. The first term survives, and the bound (15) still holds.

### Where the routes meet

Put the two states of route 2 on a path of route 1. The components of $|A\rangle$ acquire the phases $-\hbar^{-1}\int V_{g,u}\,dt$, and projection on $|B\rangle$ gives

$$W=\sin^2\zeta,\qquad\zeta(b)=\frac1{2\hbar}\int(V_u-V_g)\,dt.$$

For many partial waves with phases smooth in $l$, the WKB relations are $b=(l+\tfrac12)/k$, $\chi_{g,u}=2\,d\eta^{g,u}/dl$ and, to first order in $V_u-V_g$, $\Delta_l=\zeta(b)$. Replace the steps by derivatives and both deflections by a common $\chi$. Then $\sin s_l^g\sin s_l^u$ becomes $(1-\cos\chi)/2$, $\cos S_l$ becomes $1-2W$, and $(4\pi/k^2)\sum(l+1)$ becomes $4\pi\int b\,db$. The first term of $R_2$ turns into $R_1$: slowly varying phases are the wave form of the condition of small deflection.

## A model of Hg⁺ in mercury vapour

### Both routes on the same collision

Take $M$ = 200 amu and $E$ = 0.1 eV, so that $k$ = 69.2 Å⁻¹. Assume the model functions

$$\zeta(b)=\zeta_0e^{-b/a},\qquad\chi(b)=\chi_0e^{-b/d},$$

with the assumed parameters $\zeta_0$ = 50, $a$ = 1.5 Å, $\chi_0$ = 1 rad and $d$ = 3 Å. The numbers below belong to this model and are not measured properties of mercury.

Route 1 uses $W=\sin^2\zeta$ in Eqs. (4) and (5). Route 2 uses Eqs. (9) and (12), summed to $l$ = 1200, with

$$\eta_l^{g,u}=-\tfrac12kd\,\chi(b_l)\pm\tfrac12\zeta(b_l),\qquad b_l=\frac{l+\frac12}{k}.$$

The upper sign is for $g$. These phases have the difference $\zeta$ and the mean WKB deflection $\chi$.

| Quantity | Route 1 | Route 2 |
|---|---|---|
| $\sigma_{cx}$ (Å²) | 92.01 | 92.01 |
| $\sigma_m$ (Å²) | 184.14 | 184.14 |
| $\sigma_m-2\sigma_{cx}$ (Å²) | 0.11 | 0.11 |
| $\sigma_m/\sigma_{cx}$ | 2.001 | 2.001 |

The bound (7) is $\sigma_{\rm defl}$ = 6.92 Å², which is 63 times the remainder. The remainder is smaller because $1-2W=\cos2\zeta$ keeps changing sign out to $b=a\ln(4\zeta_0/\pi)$ = 6.23 Å, where the deflection has fallen to 0.13 rad.

### Drift in a uniform field

Now take the atoms at rest, $\chi=0$ and a speed-independent $\sigma_{cx}$. An ion of charge $e$ in a uniform field $\mathcal E$ restarts from rest at each exchange. For $v>0$ its steady, uniform velocity distribution $\phi(v)$ along the field obeys

$$\frac{e\mathcal E}{M}\frac{d\phi}{dv}=-n\sigma_{cx}v\,\phi,$$

so that

$$\phi\propto e^{-v^2/2v_0^2},\qquad v_0^2=\frac{e\mathcal E}{Mn\sigma_{cx}}.$$

This half-Gaussian has $\langle v^2\rangle=v_0^2$. The force balance from Eq. (3), $e\mathcal E=n\mu\sigma_m\langle v^2\rangle$, is then satisfied with $\sigma_m=2\sigma_{cx}$. The drift speed is

$$v_d=\sqrt{\frac2\pi}\,v_0=\sqrt{\frac{2e\mathcal E}{\pi Mn\sigma_{cx}}}=\sqrt{\frac{4e\mathcal E}{\pi Mn\sigma_m}}. \tag{16}$$

With $n$ = 10²¹ m⁻³, $\mathcal E$ = 400 V/m and the model's $\sigma_{cx}$, the mean collision energy $\mu v_0^2/2$ is 0.11 eV and $v_d$ = 365 m/s. Entering $\sigma_{cx}$ in place of $\sigma_m$ would halve the drag at a given speed and raise the drift speed by a factor $\sqrt2$, to 517 m/s.